# Coulomb Sturmian matrix elements and convergence for the hydrogen atom: verification in Python

```python
# Coulomb Sturmians, Hartree atomic units, common exponent k, x = 2 k r:
#   u_nl(r) = N x^(l+1) e^(-x/2) L_(n-l-1)^(2l+1)(x),  N^2 = k (n-l-1)!/(n (n+l)!)
#   T_l = -1/2 d2/dr2 + l(l+1)/(2 r^2),  (T_l + k^2/2) u = (n k / r) u.
# Result under test, within one (l,m) block:
#   <n|1/r|n'> = (k/n) delta,   <n|T + k^2/2|n'> = k^2 delta,
#   S_nn = 1, S_(n,n+1) = -sqrt((n-l)(n+l+1)/(n(n+1)))/2, S = 0 beyond neighbours.
# For H = T - Z/r: (D - eps S) c = 0, d_n = k^2 - Z k/n, eps = E + k^2/2.
# M is the basis size, t = (Z-k)/(Z+k); the exact 1s coefficients go as n t^(n-1).
# Digits in printed labels such as S12 and T23 are positions in the block, 1 being n = l+1.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
r, x, ks, Zs = sp.symbols('r x k Z', positive=True)
t, nu, ns = sp.symbols('t nu n')
fac = sp.factorial

def lag(p, a, y):
    if p < 0:
        return sp.Integer(0)
    return sum((-1)**j*sp.binomial(p+a, p-j)*y**j/fac(j) for j in range(p+1))
def norm(n, l, k):
    return sp.sqrt(k*fac(n-l-1)/(n*fac(n+l)))
def poly(n, l, k):
    return sp.expand((2*k*r)**(l+1)*lag(n-l-1, 2*l+1, 2*k*r))
def s_formula(n, m, l):
    if abs(n-m) != 1:
        return sp.Integer(n == m)
    q = min(n, m)
    return -sp.sqrt(sp.Rational((q-l)*(q+l+1), q*(q+1)))/2
def moment(expr):
    # exact integral of polynomial(r) * exp(-2 k r) over the half line
    return sp.expand(sum(c*fac(p)/(2*ks)**(p+1)
                         for (p,), c in sp.Poly(sp.expand(expr), r).terms()))

# reduction to the Laguerre equation, generating function, recurrence
f = sp.Function('f')(x)
for l in range(3):
    a = 2*l+1
    w = x**(l+1)*sp.exp(-x/2)*f
    lhs = (w.diff(x, 2)-l*(l+1)*w/x**2-w/4+nu*w/x)*sp.exp(x/2)/x**l
    assert sp.simplify(lhs-(x*f.diff(x, 2)+(2*l+2-x)*f.diff(x)+(nu-l-1)*f)) == 0
    G = (1-t)**(-a-1)*sp.exp(-x*t/(1-t))
    assert sp.simplify(((1-t)**2*G.diff(t)-((a+1)*(1-t)-x)*G)/G) == 0
    dG = G
    for p in range(5):
        L = lag(p, a, x)
        assert sp.expand(dG.subs(t, 0)/fac(p)-L) == 0
        dG = dG.diff(t)
        assert sp.expand(x*sp.diff(L, x, 2)+(a+1-x)*sp.diff(L, x)+p*L) == 0
        assert sp.expand(x*L-(2*p+a+1)*L+(p+1)*lag(p+1, a, x)+(p+a)*lag(p-1, a, x)) == 0
        for q in range(5):
            I = sum(c*fac(j) for (j,), c in sp.Poly(sp.expand(x**a*L*lag(q, a, x)), x).terms())
            assert I == (fac(p+a)/fac(p) if p == q else 0)
    Gf = sp.lambdify((x, t), G, 'numpy')
    I = quad(lambda y: y**a*np.exp(-y)*Gf(y, 0.3)*Gf(y, -0.2), 0, 100, limit=200)[0]
    assert abs(I/(float(fac(a))/(1+0.06)**(a+1))-1) < 1e-9
    # non-integer nu: the regular solution grows
    grow = lambda y: abs(y**(l+1)*mp.exp(-y/2)*mp.hyp1f1(-0.5, 2*l+2, y))
    assert grow(mp.mpf(80)) > 1e3*grow(mp.mpf(40))

# exact matrix elements for symbolic k; T in gradient and second-derivative form
for l in range(3):
    for n in range(l+1, l+6):
        for m in range(l+1, l+6):
            P, Q, NN = poly(n, l, ks), poly(m, l, ks), norm(n, l, ks)*norm(m, l, ks)
            cen = moment(l*(l+1)*P*Q/(2*r**2)) if l else 0
            S = NN*moment(P*Q)
            V = NN*moment(P*Q/r)
            Tg = NN*(moment((P.diff(r)-ks*P)*(Q.diff(r)-ks*Q)/2)+cen)
            Td = NN*(moment(-P*(Q.diff(r, 2)-2*ks*Q.diff(r)+ks**2*Q)/2)+cen)
            dl = int(n == m)
            assert sp.simplify(S-s_formula(n, m, l)) == 0
            assert sp.simplify(V-dl*ks/n) == 0
            assert sp.simplify(Tg-Td) == 0
            assert sp.simplify(Tg+ks**2*S/2-dl*ks**2) == 0

# Cartesian Laplacian in three dimensions, and angular orthonormality
X, Y, W = sp.symbols('X Y W', real=True)
kr = sp.Rational(3, 5)
R = sp.sqrt(X**2+Y**2+W**2)
for n, l, solid in [(3, 1, W), (4, 2, X*Y)]:
    psi = (sp.expand(poly(n, l, kr)/r**(l+1))*sp.exp(-kr*r)).subs(r, R)*solid
    res = -(psi.diff(X, 2)+psi.diff(Y, 2)+psi.diff(W, 2))/2+kr**2*psi/2-n*kr*psi/R
    pt = {X: sp.Rational(7, 10), Y: sp.Rational(-2, 5), W: sp.Rational(13, 10)}
    assert abs(res.subs(pt).evalf(30)) < 1e-20 and abs(psi.subs(pt).evalf()) > 1e-3
ct, wt = np.polynomial.legendre.leggauss(6)
ph = 2*np.pi*np.arange(8)/8
Ylm = np.array([[complex(mp.spherharm(l, m, float(np.arccos(c)), float(p))) for c in ct for p in ph]
                for l in range(3) for m in range(-l, l+1)])
assert np.allclose((Ylm.conj()*np.repeat(wt, 8)*2*np.pi/8) @ Ylm.T, np.eye(9), atol=1e-12)

Z, k = 1.0, 0.6
print(f"inputs: Z = {Z:.0f}, k = {k} 1/bohr, k^2 = {k*k:.2f} hartree, 1 hartree = {EV:.6f} eV")
# Sturmian eigenvalues beta by finite differences (error of order h^2)
h = 0.01
g = h*np.arange(1, 6001)
for l in (0, 1):
    beta = eigh_tridiagonal(g*(1/h**2+l*(l+1)/(2*g**2)+k*k/2), -np.sqrt(g[1:]*g[:-1])/(2*h*h),
                            select='i', select_range=(0, 3))[0]
    assert np.allclose(beta, k*np.arange(l+1, l+5), atol=1e-4)
    print(f"l={l} finite-difference beta/k (dimensionless):", np.round(beta/k, 4))

def funcs(n, l, kk):
    u = norm(n, l, kk)*poly(n, l, kk)*sp.exp(-kk*r)
    return sp.lambdify(r, u, 'numpy'), sp.lambdify(r, u.diff(r), 'numpy')
def integ(fn):
    return quad(fn, 0, 90, limit=300, epsabs=1e-12, epsrel=1e-12)[0]
def matrices(l, M, kk):
    n = np.arange(l+1, l+M+1)
    S = np.array([[float(s_formula(int(i), int(j), l)) for j in n] for i in n])
    return S, np.diag(kk/n), kk*kk*(np.eye(M)-S/2)
def solve(l, M, kk):
    S, V, T = matrices(l, M, kk)
    return eigh(T-Z*V, S)
row = lambda v: " ".join(f"{z:9.6f}" for z in v)

for l in (0, 1):
    fs = [funcs(n, l, kr) for n in range(l+1, l+4)]
    Sq = np.array([[integ(lambda y: A[0](y)*B[0](y)) for B in fs] for A in fs])
    Vq = np.array([[integ(lambda y: A[0](y)*B[0](y)/y) for B in fs] for A in fs])
    Tq = np.array([[integ(lambda y: A[1](y)*B[1](y)/2+l*(l+1)*A[0](y)*B[0](y)/(2*y*y))
                    for B in fs] for A in fs])
    S, V, T = matrices(l, 3, k)
    dev = max(abs(Sq-S).max(), abs(Vq-V).max(), abs(Tq-T).max())
    assert dev < 1e-9
    print(f"l={l}, n={l+1}..{l+3}: N (bohr^-1/2):", row([float(norm(n, l, kr)) for n in range(l+1, l+4)]))
    print(f"l={l} S12, S23, |S13| quadrature:", row([Sq[0, 1], Sq[1, 2], abs(Sq[0, 2])]))
    print(f"l={l} S12, S23 formula:", row([S[0, 1], S[1, 2]]))
    print(f"l={l} diagonal 1/r (1/bohr):", row(np.diag(Vq)))
    print(f"l={l} T11, T12, T23, |T13| (hartree):", row([Tq[0, 0], Tq[0, 1], Tq[1, 2], abs(Tq[0, 2])]))
    print(f"l={l} diagonal T+k^2/2 (hartree):", row(np.diag(Tq+k*k*Sq/2)))
    print(f"l={l} d_n (hartree):", row(k*k-Z*np.diag(V)))
    print(f"l={l} max |formula - quadrature|: {dev:.0e}")

for l in range(4):
    ev = np.linalg.eigvalsh(matrices(l, 12, k)[0])
    assert ev.min() > 0 and ev.max() < 2
for M in (3, 12):
    ev = np.linalg.eigvalsh(matrices(0, M, k)[0])
    assert np.allclose(ev, 1-np.cos(np.arange(1, M+1)*np.pi/(M+1)), atol=1e-12)
print("l=0, M=3 eigenvalues of S:", row(np.linalg.eigvalsh(matrices(0, 3, k)[0])))

# cases where an assumption is dropped
a1, a2 = funcs(1, 0, sp.Integer(1)), funcs(2, 0, sp.Rational(1, 2))
so, vo = integ(lambda y: a1[0](y)*a2[0](y)), integ(lambda y: a1[0](y)*a2[0](y)/y)
assert abs(so) < 1e-10 and abs(vo) > 0.1
print(f"hydrogen 1s,2s: |overlap| = {abs(so):.6f}, <1s|1/r|2s> = {vo:.6f} 1/bohr")
b2, b3 = funcs(2, 1, kr), funcs(3, 1, kr)
nc = integ(lambda y: b2[1](y)*b3[1](y)/2+k*k*b2[0](y)*b3[0](y)/2)
assert abs(nc) > 1e-2
print(f"l=1, n=2,3 element without centrifugal term: {nc:.6f} hartree")

# two-function quadratic against diagonalization
d1, d2 = k*k-Z*k, k*k-Z*k/2
qa, qb, qc = 1-float(s_formula(1, 2, 0))**2, -(d1+d2), d1*d2
disc = qb*qb-4*qa*qc
eps2 = np.array([-qb-disc**0.5, -qb+disc**0.5])/(2*qa)
assert np.allclose(eps2-k*k/2, solve(0, 2, k)[0], atol=1e-12)
print(f"M=2 quadratic A, B (hartree), C (hartree^2): {qa:.4f} {qb:.4f} {qc:.4f}")
print(f"M=2 discriminant {disc:.4f} hartree^2, its root {disc**0.5:.6f} hartree")
print("M=2 eps (hartree):", row(eps2), " E (hartree):", row(eps2-k*k/2))

E1, E2 = -Z*Z/2, -Z*Z/8
print(f"exact E1 = {E1:.6f} hartree = {E1*EV:.4f} eV, E2 = {E2:.6f} hartree = {E2*EV:.4f} eV")
last = 1.0
for M in (1, 2, 3, 4, 5, 6, 8, 10):
    es, ep = solve(0, M, k)[0], solve(1, M, k)[0]
    assert E1-1e-13 < es[0] < last and ep[0] > E2-1e-13
    last = es[0]
    s2 = f"{es[1]:.8f}" if M > 1 else "none"
    assert M == 1 or es[1] > E2-1e-13
    print(f"M={M}: 1s {es[0]:.8f} (error {es[0]-E1:.2e}), 2s {s2}, 2p {ep[0]:.8f} hartree")
assert es[0]-E1 < 1e-8 and es[1]-E2 < 1e-8 and ep[0]-E2 < 1e-8
print("M=3, l=0 all E (hartree):", row(solve(0, 3, k)[0]))
print(f"1s in eV: M=2 {solve(0, 2, k)[0][0]*EV:.4f}, M=3 {solve(0, 3, k)[0][0]*EV:.4f}, M=10 {es[0]*EV:.4f}")
eh = solve(0, 3, Z/2)[0]
assert abs(eh[1]-E2) < 1e-12 and eh[0]-E1 > 1e-4
print("k=0.5 1/bohr, M=3, l=0 E (hartree):", row(eh))

# exact 1s coefficients: rows of the secular equation, projection, norm, error identity
ts, es_ = (Zs-ks)/(Zs+ks), (ks**2-Zs**2)/2
assert sp.simplify((ks**2-Zs*ks/ns-es_)*ns+es_*((ns-1)/ts+(ns+1)*ts)/2) == 0
tt = (Z-k)/(Z+k)
nn = np.arange(1, 31)
c = (Z/k)**1.5*(1-tt)**2*nn*tt**(nn-1)
for n in range(1, 5):
    un = funcs(n, 0, kr)[0]
    assert abs(n/k*integ(lambda y: un(y)*2*Z**1.5*np.exp(-Z*y))-c[n-1]) < 1e-9
assert abs(c @ matrices(0, 30, k)[0] @ c-1) < 1e-12
eps = E1+k*k/2
print(f"t = {tt:.4f}, t^2 = {tt*tt:.4f}, exact 1s eps = {eps:.4f} hartree")
print("exact 1s c_1..c_5:", row(c[:5]))
for M in (2, 3, 4):
    e, vec = solve(0, M, k)
    b = vec[:, 0]*np.sign(vec[0, 0])
    bSc = b @ matrices(0, M, k)[0] @ c[:M]
    pred = -eps/2*b[-1]*c[M]/bSc
    assert abs(pred/(e[0]-E1)-1) < 1e-8
    if M == 3:
        print("M=3 eigenvector b:", row(b), f" bSc = {bSc:.6f}")
        print(f"M=3 1s error from identity: {pred:.6e} hartree")

# determinant recurrence in high precision and the asymptotic error ratio
mp.mp.dps = 90
km = mp.mpf(3)/5
em = (km**2-1)/2
def root(M):
    e = em
    for _ in range(25):
        p0, p1, q0, q1 = mp.mpf(0), mp.mpf(1), mp.mpf(0), mp.mpf(0)
        for n in range(1, M+1):
            d = km**2-km/n-e
            p0, p1, q0, q1 = p1, d*p1-e*e/4*p0, q1, d*q1-p1-e/2*p0-e*e/4*q0
        e -= p1/q1
    return e
assert abs(float(root(4)-km**2/2)-solve(0, 4, k)[0][0]) < 1e-12
for M in (5, 40):
    ratio = float((root(M+1)-em)/(root(M)-em))
    print(f"1s error ratio M={M+1} to M={M}: {ratio:.6f}, t^2 (M+2)/M = {tt*tt*(M+2)/M:.6f}")
assert abs(ratio/(tt*tt*(M+2)/M)-1) < 0.01
print("no test failed")
```

Output:

```
inputs: Z = 1, k = 0.6 1/bohr, k^2 = 0.36 hartree, 1 hartree = 27.211386 eV
l=0 finite-difference beta/k (dimensionless): [1. 2. 3. 4.]
l=1 finite-difference beta/k (dimensionless): [2. 3. 4. 5.]
l=0, n=1..3: N (bohr^-1/2):  0.774597  0.387298  0.258199
l=0 S12, S23, |S13| quadrature: -0.500000 -0.500000  0.000000
l=0 S12, S23 formula: -0.500000 -0.500000
l=0 diagonal 1/r (1/bohr):  0.600000  0.300000  0.200000
l=0 T11, T12, T23, |T13| (hartree):  0.180000  0.090000  0.090000  0.000000
l=0 diagonal T+k^2/2 (hartree):  0.360000  0.360000  0.360000
l=0 d_n (hartree): -0.240000  0.060000  0.160000
l=0 max |formula - quadrature|: 4e-16
l=1, n=2..4: N (bohr^-1/2):  0.223607  0.091287  0.050000
l=1 S12, S23, |S13| quadrature: -0.408248 -0.456435  0.000000
l=1 S12, S23 formula: -0.408248 -0.456435
l=1 diagonal 1/r (1/bohr):  0.300000  0.200000  0.150000
l=1 T11, T12, T23, |T13| (hartree):  0.180000  0.073485  0.082158  0.000000
l=1 diagonal T+k^2/2 (hartree):  0.360000  0.360000  0.360000
l=1 d_n (hartree):  0.060000  0.160000  0.210000
l=1 max |formula - quadrature|: 4e-16
l=0, M=3 eigenvalues of S:  0.292893  1.000000  1.707107
hydrogen 1s,2s: |overlap| = 0.000000, <1s|1/r|2s> = 0.209513 1/bohr
l=1, n=2,3 element without centrifugal term: -0.048990 hartree
M=2 quadratic A, B (hartree), C (hartree^2): 0.7500 0.1800 -0.0144
M=2 discriminant 0.0756 hartree^2, its root 0.274955 hartree
M=2 eps (hartree): -0.303303  0.063303  E (hartree): -0.483303 -0.116697
exact E1 = -0.500000 hartree = -13.6057 eV, E2 = -0.125000 hartree = -3.4014 eV
M=1: 1s -0.42000000 (error 8.00e-02), 2s none, 2p -0.12000000 hartree
M=2: 1s -0.48330303 (error 1.67e-02), 2s -0.11669697, 2p -0.12483749 hartree
M=3: 1s -0.49765736 (error 2.34e-03), 2s -0.12471046, 2p -0.12499597 hartree
M=4: 1s -0.49974525 (error 2.55e-04), 2s -0.12499204, 2p -0.12499992 hartree
M=5: 1s -0.49997573 (error 2.43e-05), 2s -0.12499983, 2p -0.12500000 hartree
M=6: 1s -0.49999786 (error 2.14e-06), 2s -0.12500000, 2p -0.12500000 hartree
M=8: 1s -0.49999999 (error 1.44e-08), 2s -0.12500000, 2p -0.12500000 hartree
M=10: 1s -0.50000000 (error 8.66e-11), 2s -0.12500000, 2p -0.12500000 hartree
M=3, l=0 all E (hartree): -0.497657 -0.124710  0.082368
1s in eV: M=2 -13.1513, M=3 -13.5419, M=10 -13.6057
k=0.5 1/bohr, M=3, l=0 E (hartree): -0.489357 -0.125000 -0.010643
t = 0.2500, t^2 = 0.0625, exact 1s eps = -0.3200 hartree
exact 1s c_1..c_5:  1.210307  0.605154  0.226933  0.075644  0.023639
M=3 eigenvector b:  1.197744  0.585622  0.194729  bSc = 1.006050
M=3 1s error from identity: 2.342643e-03 hartree
1s error ratio M=6 to M=5: 0.088190, t^2 (M+2)/M = 0.087500
1s error ratio M=41 to M=40: 0.065631, t^2 (M+2)/M = 0.065625
no test failed
```
